# Mask thickness for one ten-thousandth transmission of a Gaussian implant

**Question**

I am working on an ion-implantation exercise. The stopped ions in a mask have a Gaussian depth profile with projected range $R_p$ and straggle $\Delta R_p$. I have to show that the mask must be thicker than $R_p$ by about 3.72 straggles if only one ten-thousandth of the implant is to get through.

I required the concentration at the back face of the mask to be $10^{-4}$ of the peak concentration. That gives $\exp(-z^2/2)=10^{-4}$, where $z$ is the extra thickness in straggles, and so $z=\sqrt{2\ln 10^4}=4.29$, which is not 3.72. What have I done wrong? Can the number be obtained without looking it up in a table? And how far should I trust it for a real mask, say oxide against boron at about 100 keV?

**Answer**

Your algebra is right, but it answers a different question. You fixed a concentration at one depth. The exercise fixes the fraction of the ions that pass through, which is an integral over all depths beyond the back face.

**From the profile to the transmitted fraction**

Let $x$ be the depth below the mask surface, $d$ the mask thickness, $Q$ the implanted dose (ions per unit area), and $s=\Delta R_p$ the straggle, meaning the standard deviation of the stopping depth. Both $R_p$ and $s$ are the values in the mask material, not in the semiconductor under it. In a very thick piece of that material the concentration of stopped ions is taken to be

$$n(x)=\frac{Q}{\sqrt{2\pi}\,s}\exp\left[-\frac{(x-R_p)^2}{2s^2}\right].$$

The prefactor makes the integral over all $x$ equal to $Q$. A small part of this Gaussian lies at $x<0$, above the surface, where no ion can stop inside the mask. It is negligible when $R_p$ is several straggles, and I give its size for the example below.

Now cut the material off at $x=d$ and put the semiconductor there. An ion that would have stopped at $x<d$ still stops in the mask. An ion that would have gone deeper crosses the back face. I assume that ions which cross do not scatter back into the mask, and that ions stopping in the mask would not have made an excursion beyond $d$ first. The semiconductor then changes how deep the transmitted ions go, but not how many there are. The transmitted fraction is

$$T=\frac1Q\int_d^\infty n(x)\,dx .$$

Substitute $t=(x-R_p)/s$, so that $dx=s\,dt$. The factor $s$ cancels the one in the prefactor, and the lower limit becomes $z=(d-R_p)/s$:

$$T(z)=\int_z^\infty\varphi(t)\,dt,\qquad \varphi(t)=\frac{e^{-t^2/2}}{\sqrt{2\pi}} .$$

In terms of the complementary error function, $\operatorname{erfc}(u)=\frac{2}{\sqrt\pi}\int_u^\infty e^{-v^2}dv$, the substitution $t=\sqrt2\,v$ gives

$$T=\frac12\operatorname{erfc}\left(\frac{d-R_p}{\sqrt2\,s}\right).$$

The range, the straggle and the thickness enter through the single number $z$, and the dose has cancelled. This is why one margin in straggles serves every Gaussian implant.

Two limits help to fix the picture. A mask as thick as the projected range has $z=0$ and transmits half the ions, by symmetry. For large positive $z$ the transmission tends to zero. Between these, $dT/dz=-\varphi(z)<0$, so $T$ falls steadily and passes through $10^{-4}$ once. Every mask thicker than that threshold also meets the target.

**Finding the threshold by hand**

The integral has no elementary closed form, but it can be enclosed between two elementary expressions. Define

$$I_n=\int_z^\infty \frac{\varphi(t)}{t^n}\,dt,\qquad z>0,$$

so that $T=I_0$. Since $\varphi'(t)=-t\varphi(t)$, the function $t\varphi$ has the antiderivative $-\varphi$. Write the integrand as $(t\varphi)\,t^{-n-1}$ and integrate by parts:

$$I_n=\left[-\frac{\varphi(t)}{t^{n+1}}\right]_z^\infty-(n+1)\int_z^\infty\frac{\varphi(t)}{t^{n+2}}\,dt
=\frac{\varphi(z)}{z^{n+1}}-(n+1)I_{n+2}.$$

Use this for $n=0$, 2 and 4:

$$I_0=\frac{\varphi}{z}-I_2,\qquad I_2=\frac{\varphi}{z^3}-3I_4,\qquad I_4=\frac{\varphi}{z^5}-5I_6 ,$$

with $\varphi=\varphi(z)$. Inserting the third into the second, and the result into the first, gives

$$T=\varphi(z)\left(\frac1z-\frac1{z^3}+\frac3{z^5}\right)-15I_6 .$$

The integrand of $I_6$ is positive, so $I_6>0$. The same recursion gives $I_6=\varphi/z^7-7I_8<\varphi/z^7$. Therefore

$$\frac{\varphi(z)}{z}\left(1-\frac1{z^2}+\frac3{z^4}-\frac{15}{z^6}\right)<T(z)<\frac{\varphi(z)}{z}\left(1-\frac1{z^2}+\frac3{z^4}\right).$$

To show that the root rounds to 3.72, it is enough to show that it lies between 3.715 and 3.725.

At $z=3.715$, $\varphi/z=1.0816\times10^{-4}$. The lower bound is

$$1.0816\times10^{-4}\,(1-0.07246+0.01575-0.00571)=1.014\times10^{-4}.$$

So $T(3.715)>10^{-4}$, and this mask is too thin.

At $z=3.725$, $\varphi/z=1.0393\times10^{-4}$. The upper bound is

$$1.0393\times10^{-4}\,(1-0.07207+0.01558)=9.806\times10^{-5}.$$

So $T(3.725)<10^{-4}$, and this mask is thick enough. Because $T$ decreases steadily, the threshold lies between the two values. Numerical inversion gives $z=3.719$, and the condition is

$$d\ \ge\ R_p+3.72\,\Delta R_p .$$

For other targets the same inversion gives margins of 2.326 straggles for $10^{-2}$, 3.090 for $10^{-3}$ and 4.265 for $10^{-5}$.

**Why your criterion gave a larger number**

At $z=3.719$ the concentration at the back face, relative to the peak, is $e^{-z^2/2}=9.9\times10^{-4}$. This is about ten times the transmitted fraction. The reason is that the part of the profile beyond $d$ is thin. Put $t=z+v$ in the Gaussian:

$$e^{-(z+v)^2/2}=e^{-z^2/2}\,e^{-zv}\,e^{-v^2/2}.$$

For small $v$ the last factor is close to one, so the profile beyond the back face decays roughly exponentially, with a decay length of $1/z$ straggles. The transmitted dose is therefore roughly $n(d)\,s/z$. The peak region, by comparison, has an effective width of $\sqrt{2\pi}\,s$, because $Q=n(R_p)\sqrt{2\pi}\,s$. The transmitted fraction is smaller than the concentration ratio by about the ratio of these widths, $\sqrt{2\pi}\,z\approx9.3$. The neglected factor $e^{-v^2/2}$ brings this to 9.9.

Your condition, $z=4.29$, is stricter: it lets through a fraction $8.9\times10^{-6}$. It would be the right condition if a specification limited the concentration on the mask side of that plane to $10^{-4}$ of the peak, but it is not the one asked for here.

**A worked mask**

For boron at roughly 100 keV in amorphous silicon dioxide, take the rough typical values $R_p=300$ nm and $s=70$ nm, with a dose of $10^{14}\ \mathrm{cm^{-2}}$. The minimum thickness in the Gaussian model is

$$d=300\ \text{nm}+3.719\times70\ \text{nm}=560\ \text{nm}=0.560\ \mu\text{m}.$$

The transmitted dose is $10^{-4}\times10^{14}=10^{10}\ \mathrm{cm^{-2}}$. With $s=7.0\times10^{-6}$ cm, the peak concentration in the mask is

$$n(R_p)=\frac{10^{14}\ \mathrm{cm^{-2}}}{\sqrt{2\pi}\times7.0\times10^{-6}\ \mathrm{cm}}=5.7\times10^{18}\ \mathrm{cm^{-3}},$$

and on the mask side of the back face it is $9.92\times10^{-4}$ times this, or $5.7\times10^{15}\ \mathrm{cm^{-3}}$. Your concentration criterion would ask for 600 nm of oxide.

The fraction of the Gaussian above the surface is $9\times10^{-6}$. Renormalizing the profile to the ions inside the material raises $T$ by the same relative amount, which is negligible.

**How sensitive the answer is**

At fixed range and straggle, differentiate $\ln T$ with respect to thickness, using $dz/dd=1/s$:

$$\frac{d\ln T}{dd}=\frac1T\frac{dT}{dz}\frac{dz}{dd}=-\frac{\varphi(z)}{sT}=-0.0565\ \mathrm{nm^{-1}} .$$

At this local slope a factor of ten in transmission corresponds to $\ln10/0.0565\approx41$ nm of oxide. Modest errors therefore matter. Changing one quantity at a time from the 560 nm design gives:

- mask 5% too thin: $T=4.5\times10^{-4}$;
- projected range 5% larger: $T=2.3\times10^{-4}$;
- straggle 10% larger: $T=3.6\times10^{-4}$.

Each of these misses the target by a factor between two and five. A thickness for manufacture has to be worked out from the thinnest mask and the largest range and straggle that are to be tolerated.

**Where the Gaussian itself fails**

The range and straggle describe the body of the profile, whereas the target concerns its far tail. To see what the shape can do, keep the same mean and standard deviation but allow a skewness $\gamma$ (the third moment in units of $s^3$) and a kurtosis $\beta$ (the fourth moment in units of $s^4$, equal to 3 for a Gaussian). A Pearson IV profile does this. With $y=(x-R_p)/s$, its density $f$ obeys

$$\frac{f'}{f}=\frac{y-a}{b_0+ay+b_2y^2},$$

where the denominator has no real zero. Multiply by $f\,y^k(b_0+ay+b_2y^2)$ and integrate the left side by parts for $k=1,2,3$. The boundary terms vanish because $f$ falls off fast enough in all the cases below. With mean 0 and variance 1 this gives

$$b_0+3b_2=-1,\qquad 2a=-\gamma(1+4b_2),\qquad 3b_0+3a\gamma+5b_2\beta=-\beta ,$$

which fix the three constants.

A negative skewness, very roughly $-1$, is typical of boron at this energy: the longer tail points back towards the surface. With $\gamma=-1$ and $\beta=5.2$ the constants are $a=0.373$, $b_0=-0.809$ and $b_2=-0.064$. At $y=3.72$ the logarithmic slope $f'/f$ is then about $-11$, against $-3.7$ for the Gaussian, so the deep side drops much more steeply. The 560 nm mask transmits $3\times10^{-10}$ in this model, and 473 nm would meet the target. I would not read the first figure as a prediction, since four moments do not determine a tail that far out. For this profile the Gaussian rule is cautious, by about 90 nm. Negative skewness alone does not guarantee that: with the same $\gamma=-1$ but $\beta=7$, the 560 nm mask transmits $1.1\times10^{-4}$, slightly more than the target.

A profile with a deep tail behaves in the opposite way. For $\gamma=+0.5$ and $\beta=3.8$ the constants are $a=-0.2$, $b_0=-0.85$ and $b_2=-0.05$, and the logarithmic slope at $y=3.72$ is only about $-1.7$. The same mask now transmits $1.9\times10^{-3}$, nineteen times the target, and 684 nm is needed, or 5.5 straggles beyond the range. The figure 3.72 belongs to the Gaussian and is not a safe value for every profile.

For the oxide example, then, the shape of the profile can change the required thickness by more than any of the parameter errors above, though it need not: the size and sign of the change depend on the skewness and the kurtosis together. The mask must also be amorphous for this estimate to apply. In a crystalline or polycrystalline mask some ions can travel along open channels between rows of atoms and go much deeper. If more than $10^{-4}$ of the dose reaches the back face in this way, the target is missed whatever the Gaussian part does.

**Near a mask edge**

The calculation holds far from any opening. Beside a wide open window, ions that enter the bare silicon also scatter sideways under the mask. Suppose the window occupies $y'<0$ (here a lateral position), the edge is vertical, and the sideways displacement is Gaussian with standard deviation $s_\perp$. At a distance $r$ under the mask, the stray dose relative to the open dose is

$$\int_{-\infty}^{0}\frac{1}{\sqrt{2\pi}\,s_\perp}\exp\left[-\frac{(r-y')^2}{2s_\perp^2}\right]dy'=\int_{r/s_\perp}^{\infty}\varphi(t)\,dt ,$$

with $t=(r-y')/s_\perp$. This is the same tail integral, so it falls to $10^{-4}$ at $r=3.719\,s_\perp$. For a rough lateral straggle of 80 nm in silicon, that is about 300 nm from the edge. Closer in, the sideways dose in this Gaussian model exceeds the dose that comes through the 560 nm mask, and a thicker mask does not remove it. The far sideways tail of a real implant need not be Gaussian either, so the 300 nm sets a scale and is not a precise limit.

The inputs and main results are listed in the numerical output below.

## Table of computed values

```
Margin z for T = 1e-4: 3.7190 straggles
Margin for T = 1e-02: 2.326 straggles
Margin for T = 1e-03: 3.090 straggles
Margin for T = 1e-04: 3.719 straggles
Margin for T = 1e-05: 4.265 straggles
Lower bound on T at z = 3.715: 1.0141e-04
Upper bound on T at z = 3.725: 9.8057e-05
T at z = 3.72: 9.9611e-05
Projected range in mask (rough input): 300 nm
Straggle in mask (rough input): 70 nm
Implanted dose (input): 1.0e+14 cm^-2
Margin beyond projected range: 260.3 nm
Minimum mask thickness: 560.3 nm = 0.560 um
Transmitted dose: 1.00e+10 cm^-2
Peak concentration in mask: 5.70e+18 cm^-3
Concentration at back face, mask side: 5.65e+15 cm^-3
Back-face to peak concentration ratio: 9.92e-04
Margin for concentration ratio 1e-4: 4.292 straggles
Thickness for concentration ratio 1e-4: 600.4 nm
T at that thickness: 8.86e-06
Slope d ln T / d thickness: -0.0565 per nm
Thickness per factor 10 in T (local slope): 40.7 nm
Gaussian fraction above surface: 9.11e-06
Relative change of T from surface cut: 9.1e-06
T if mask is 5% too thin (532.3 nm): 4.52e-04
T if projected range is 5% larger: 2.29e-04
T if straggle is 10% larger: 3.61e-04
Pearson IV, skewness -1.0, kurtosis 5.2: T at Gaussian thickness = 3.1e-10
  needed margin 2.47 straggles, thickness 473 nm
Pearson IV, skewness +0.5, kurtosis 3.8: T at Gaussian thickness = 1.9e-03
  needed margin 5.48 straggles, thickness 684 nm
Lateral straggle in silicon (rough input): 80 nm
Distance from edge where stray dose is 1e-4: 298 nm
```
